# Spin-orbit coupling of p states in a scalar-relativistic basis: test program

```python
# Under test (atomic units). P = r g, M = 1+(E-V)/2c^2 frozen at the Dirac eigenvalue,
# w = sigma.L = -(kappa+1), xi = V'/(4 M^2 c^2 r), alpha = 1/c.
#  H_kappa = int (P'+kappa P/r)^2/2M + V P^2  equals  H_KH + w xi (KH = Koelling-Harmon).
#  Point nucleus: P ~ r^gam, gam^2 = 1,3,4 - (Z alpha)^2 for p1/2, KH p, p3/2.
#  Hydrogenic 2p, leading order: dln(P/P_KH)/dr = (w Z alpha^2/4)(1/r^2+Z/3r+Z^2/12),
#  one-state error 49 w^2 Z^6 alpha^4/13824; large cutoff: error ~ cutoff^(-2 gam_kappa).
#  Dy3+ 5p: second variation in KH states converges slowly; a p1/2 local orbital (LO)
#  cures it, a KH-type LO does not.
import numpy as np, sympy as sp
from scipy.interpolate import BSpline
from scipy.linalg import eigh, cho_factor, cho_solve
from scipy.constants import alpha, physical_constants as pc
from pyscf.dft import libxc
c = 1/alpha; EV = pc['Hartree energy in eV'][0]; ANG = pc['Bohr radius'][0]*1e10
NAME = {1: 'p1/2', -2: 'p3/2'}

# symbolic indicial equation and Dalgarno-Lewis solution
r_, g_, Z_, c_, E_ = sp.symbols('r g Z c E', positive=True); k_, L_ = sp.symbols('k L')
P_ = r_**g_; M_ = 1+(E_+Z_/r_)/(2*c_**2)
ode = sp.diff(P_, r_, 2)-L_*P_/r_**2-sp.diff(M_, r_)/M_*(sp.diff(P_, r_)+k_*P_/r_)+2*M_*(E_+Z_/r_)*P_
ind = sp.limit(sp.simplify(sp.expand(ode*r_**2/P_)), r_, 0)
for kk, const in ((1, 1), (-1, 3), (-2, 4)):
    assert sp.simplify(ind.subs({k_: kk, L_: 2})-(g_**2-const+Z_**2/c_**2)) == 0
P2 = r_**4*sp.exp(-r_)/24; fp = 1/r_**2+1/(3*r_)+sp.Rational(1, 12)
mean3 = sp.integrate(r_*sp.exp(-r_)/24, (r_, 0, sp.oo))
assert sp.simplify(sp.diff(P2*fp, r_)-2*P2*(1/r_**3-mean3)) == 0
C2 = sp.integrate(sp.expand(P2*fp**2/2), (r_, 0, sp.oo))
assert C2/16 == sp.Rational(49, 13824)

class Grid:
    def __init__(s, pin, nin, nout, q=1.2, k=7):
        s.kn = pin*q**np.arange(-nin, nout+1.0); s.R = s.kn[-1]
        t = np.r_[np.zeros(k+1), s.kn[:-1], np.full(k+1, s.R)]
        s.spl = BSpline(t, np.eye(len(t)-k-1), k)
        x, wt = np.polynomial.legendre.leggauss(10); e = np.r_[0.0, s.kn]; h = np.diff(e)[:, None]/2
        s.r = (e[:-1, None]+h*(x+1)).ravel(); s.w = (h*wt).ravel()
        s.B, s.dB = s.val(s.r); s.S = s.mat(s.B, 1.0)
    def val(s, x):
        x = np.atleast_1d(x); return s.spl(x)[:, 1:-1], s.spl(x, nu=1)[:, 1:-1]
    def mat(s, F, f): return F.T@(F*(s.w*f)[:, None])
    def logd(s, v, x):
        b, d = s.val(x); return float((d@v)[0]/(b@v)[0])
def inv2M(V, E): return 1/(2+(E-V)/c**2)
def h_dirac(G, V, E, kap, F=None, dF=None):
    if F is None: F, dF = G.B, G.dB
    return G.mat(dF+kap*F/G.r[:, None], inv2M(V, E))+G.mat(F, V)
def h_kh(G, V, E, F=None, dF=None):
    if F is None: F, dF = G.B, G.dB
    A = inv2M(V, E); return G.mat(dF-F/G.r[:, None], A)+G.mat(F, 2*A/G.r**2+V)
def h_so(G, V, dV, E, F=None):
    return G.mat(G.B if F is None else F, dV*inv2M(V, E)**2/(c**2*G.r))
def solve(H, S, shift):  # shift-invert generalized eigenproblem, Rayleigh-quotient energies
    K = H-shift*S; d = 1/np.sqrt(np.diag(K)); dd = np.outer(d, d)
    C = eigh(S*dd, K*dd)[1]*d[:, None]
    C = C/np.sqrt(np.sum(C*(S@C), 0)); E = np.sum(C*(H@C), 0); o = np.argsort(E)
    return E[o], C[:, o]
def fixed(build, S, idx, shift):
    E0 = 0.0
    for _ in range(30):
        E, C = solve(build(E0), S, shift); done = abs(E[idx]-E0) < 1e-12*max(1, abs(E0)); E0 = E[idx]
        if done: break
    return E0, C[:, idx]

def hydrogenic(Z, Rn=None):
    if Rn is None:
        G = Grid(60/Z, 111, 0); V = -Z/G.r; dV = Z/G.r**2
    else:
        G = Grid(Rn, 29, int(np.ceil(np.log(60/Z/Rn)/np.log(1.2)))); ins = G.r < Rn
        V = np.where(ins, -Z*(3-G.r**2/Rn**2)/(2*Rn), -Z/G.r); dV = np.where(ins, Z*G.r/Rn**3, Z/G.r**2)
    out = {'G': G}
    for kap in (1, -2):
        w = -(kap+1); E, v = fixed(lambda e: h_dirac(G, V, e, kap), G.S, 0, -Z*Z)
        Hk, X = h_kh(G, V, E), h_so(G, V, dV, E); H = Hk+w*X
        d = np.sqrt(np.diag(Hk+Z*Z*G.S))
        assert np.max(np.abs(h_dirac(G, V, E, kap)-H)/np.outer(d, d)) < 1e-8
        if Rn is None:
            gam = np.sqrt(kap**2-(Z*alpha)**2)
            assert abs(E-c*c*((1+(Z*alpha/(2-abs(kap)+gam))**2)**-0.5-1)) < 1e-8*Z*Z
        ek, Ck = solve(Hk, G.S, -Z*Z); ref = v@H@v
        def ritz(n, Ck=Ck, H=H, ref=ref):
            Cs = Ck[:, :n]; y = Cs@solve(Cs.T@H@Cs, Cs.T@G.S@Cs, -Z*Z)[1][:, 0]
            return y@H@y/(y@G.S@y)-ref
        tail = np.cumsum(((w*(Ck.T@(X@v)))**2/np.abs(ek-E))[::-1])[::-1]
        out[kap] = dict(E=E, v=v, u=Ck[:, 0], ek=ek, ritz=ritz, tail=tail, e1=ritz(1))
    return out

print(f"c = {c:.6f} a.u.; hartree = {EV:.6f} eV; bohr = {ANG:.6f} A")
print("hydrogenic 2p, one KH state: Z, err p1/2 (eV), err p3/2 (eV), ratio, splitting deficit, (49/144)(Z alpha)^2")
hyd = {}
for Z in (5, 20, 40, 66, 80):
    h = hyd[Z] = hydrogenic(Z); a, b = h[1]['e1'], h[-2]['e1']
    assert a > 0 and b > 0 and (Z == 5 or a/b > 4)
    print(f"  {Z:2d} {a*EV:.4e} {b*EV:.4e} {a/b:.3f} {(a-b)/(h[-2]['E']-h[1]['E']):.5f} {49/144*(Z*alpha)**2:.5f}")
Z = 5; h = hyd[Z]; x = 0.3/Z
for kap in (1, -2):
    w = -(kap+1); lead = float(C2)/16*w*w*Z**6*alpha**4
    num = h['G'].logd(h[kap]['v'], x)-h['G'].logd(h[kap]['u'], x)
    th = w*Z*alpha**2/4*(1/x**2+Z/(3*x)+Z*Z/12)
    assert abs(h[kap]['e1']/lead-1) < 0.03 and abs(num/th-1) < 0.05  # neglected terms O((Z alpha)^2), O(r_c/r)
    print(f"Z=5 {NAME[kap]}: err/leading = {h[kap]['e1']/lead:.4f}; f' numeric/formula at Zr=0.3 bohr = {num/th:.4f}")
for Z in (66, 80):
    h = hyd[Z]; G = h['G']; x = 2e-6
    for nm, v, const in (('p1/2', h[1]['v'], 1), ('KH p', h[1]['u'], 3), ('p3/2', h[-2]['v'], 4)):
        gn, gt = x*G.logd(v, x), np.sqrt(const-(Z*alpha)**2)
        assert abs(gn-gt) < 5e-3  # next term is O(r/r_c) ~ 1e-3
        if Z == 66: print(f"Z=66 gamma {nm}: numeric {gn:.4f}, formula {gt:.4f}")
    for kap in (1, -2):
        ek = h[kap]['ek']; th = 2*np.sqrt(kap**2-(Z*alpha)**2); m = (ek > 2e7) & (ek < 1e9)
        sl = -np.polyfit(np.log(ek[m]), np.log(h[kap]['tail'][m]), 1)[0]
        assert abs(sl-th) < (0.1 if kap == 1 else 0.2)
        print(f"Z={Z} {NAME[kap]} tail exponent {sl:.3f}, 2 gamma = {th:.3f}")
    ek = h[1]['ek']; js = np.where((ek > 1e7) & (ek < 3e8))[0][::2]
    sl = -np.polyfit(np.log(ek[js]), np.log([h[1]['ritz'](j) for j in js]), 1)[0]
    assert abs(sl-2*np.sqrt(1-(Z*alpha)**2)) < 0.1
    print(f"Z={Z} p1/2 Ritz-error exponent {sl:.3f}")
Z = 66; h = hyd[Z]; p = h[1]
print(f"Z=66: Z alpha = {Z*alpha:.5f}; r_c = {Z*alpha**2/2*ANG:.3e} A; bohr/Z = {ANG/Z:.3e} A; 2c^4/Z^2 = {2*c**4/Z**2*EV:.3e} eV")
print(f"Z=66 Dirac 2p1/2 {p['E']*EV:.2f} eV, 2p3/2 {h[-2]['E']*EV:.2f} eV, splitting {(h[-2]['E']-p['E'])*EV:.2f} eV")
fb = 1-p['ritz'](int(np.sum(p['ek'] < 0)))/p['e1']
jh = next(j for j in range(2, 90) if p['ritz'](j) < p['e1']/2)
assert 0 < fb < 0.5 and p['ek'][jh-1] > 0
print(f"Z=66 p1/2: fraction recovered by bound KH states {fb:.3f}; half recovered at {(p['ek'][jh-1]-p['ek'][0])*EV:.3e} eV above 2p")
Rn = 6.5e-5/ANG; hf = hydrogenic(Z, Rn); G = hf['G']; x = Rn/20
sl = [x*G.logd(v, x) for v in (hf[1]['v'], hf[1]['u'], hf[-2]['v'])]
b0 = G.val(x)[0][0]; amp = [abs(b0@hf[k]['v']/(b0@hf[k]['u'])) for k in (1, -2)]
assert max(abs(s-2) for s in sl) < 0.02 and amp[0] > 2 and amp[1] < 1
assert abs(hf[1]['e1']/p['e1']-1) < 0.02
print(f"finite nucleus R = {Rn*ANG:.2e} A: exponents of P at R/20: {sl[0]:.3f} {sl[1]:.3f} {sl[2]:.3f}")
print(f"  g'(0) relative to KH: p1/2 {amp[0]:.3f}, p3/2 {amp[1]:.3f}; p1/2 one-state err {hf[1]['e1']*EV:.3f} eV")

# Dy3+ [Xe]4f9, spherical scalar-ZORA LDA self-consistent potential
Z = 66; N = 63; RMT = 1.3/ANG; nin = 94; G = Grid(RMT, nin, 8); r = G.r; sh = -Z*Z
occ = {0: [2]*5, 1: [6]*4, 2: [10]*2, 3: [9]}
Lp = G.mat(G.dB, 1.0); dl = 1/np.sqrt(np.diag(Lp)); cf = cho_factor(Lp*np.outer(dl, dl))
Vs = N*(1-1/(1+0.6*r*Z**(1/3))**2)/r; D0 = G.dB-G.B/r[:, None]
for it in range(250):
    V = -Z/r+Vs; A = inv2M(V, 0.0); H0 = G.mat(D0, A)+G.mat(G.B, V); Hc = G.mat(G.B, A/r**2)
    rho = np.zeros_like(r); drho = np.zeros_like(r)
    for l, o in occ.items():
        C = solve(H0+l*(l+1)*Hc, G.S, sh)[1][:, :len(o)]; P, dP = G.B@C, G.dB@C
        rho += P**2@np.array(o, float); drho += 2*(P*dP)@np.array(o, float)
    cu = dl*cho_solve(cf, dl*(G.B.T@(G.w*rho/r))); U = N*r/G.R+G.B@cu
    n = rho/(4*np.pi*r**2); xc = libxc.eval_xc('lda,vwn', n, spin=0, deriv=2)
    Vout = U/r+np.ravel(xc[1][0]); res = np.sum(G.w*rho*np.abs(Vout-Vs))
    if res < 1e-7: break
    Vs = Vs+0.3*(Vout-Vs)
assert res < 1e-7 and abs(np.sum(G.w*rho)-N) < 1e-8
ins = r < RMT; bR, dR = G.val(RMT)
assert abs(N*RMT/G.R+(bR@cu)[0]-np.sum((G.w*rho)[ins])-RMT*np.sum((G.w*rho/r)[~ins])) < 1e-6
V = -Z/r+Vout
dV = Z/r**2+(N/G.R+G.dB@cu)/r-U/r**2+np.ravel(xc[2][0])*(drho-2*rho/r)/(4*np.pi*r**2)
print(f"Dy3+: box {G.R*ANG:.3f} A, R_MT {RMT*ANG:.2f} A, SCF iterations {it+1}")
print(f"KH 5p level {fixed(lambda e: h_kh(G, V, e), G.S, 3, sh)[0]*EV:.4f} eV")
ka, kb = G.kn[nin+1], G.kn[nin+4]
src = G.B.T@(G.w*np.where((r > ka) & (r < kb), ((r-ka)*(kb-r))**4, 0.0))  # source outside the sphere
res5 = {}
for kap in (1, -2):
    w = -(kap+1); E = fixed(lambda e: h_dirac(G, V, e, kap), G.S, 3, sh)[0]
    Hk = h_kh(G, V, E); ek, Ck = solve(Hk, G.S, sh); El, u = ek[3], Ck[:, 3]; Su = G.S@u
    assert abs(solve(Hk+w*h_so(G, V, dV, E), G.S, sh)[0][3]-E) < 1e-7
    Kb = np.block([[Hk-El*G.S, src[:, None]], [Su[None, :], np.zeros((1, 1))]])
    ud = np.linalg.solve(Kb, np.r_[Su, 0.0])[:-1]
    def local(H, En):
        g = np.linalg.solve(H-En*G.S, src)
        ab = np.linalg.solve([[(bR@u)[0], (bR@ud)[0]], [(dR@u)[0], (dR@ud)[0]]], [-(bR@g)[0], -(dR@g)[0]])
        v = g+ab[0]*u+ab[1]*ud; f, df = (G.B@v)*ins, (G.dB@v)*ins; s = np.sqrt(np.sum(G.w*f*f))
        return f/s, df/s
    lo = {'p12': local(h_dirac(G, V, E, 1), El), 'kh': local(Hk, El-10/EV)}
    def sv(cut, core, extra=None):
        Cs = Ck[:, (0 if core else 3):int(np.sum(ek <= El+cut/EV))]; F, dF = G.B@Cs, G.dB@Cs
        if extra: F, dF = np.c_[F, lo[extra][0]], np.c_[dF, lo[extra][1]]
        e = solve(h_kh(G, V, E, F, dF)+w*h_so(G, V, dV, E, F), G.mat(F, 1.0), sh)[0]
        return ((e[3] if core else e[np.argmin(abs(e-E))])-E)*EV
    cuts = (1e2, 1e3, 1e4, 1e5); wc = [sv(x, True) for x in cuts]; nc = [sv(x, False) for x in cuts]
    assert wc[-1] > 0 and np.all(np.diff(wc) < 0)
    q = dict(E=E, wc=wc, nc=nc, one=sv(1e-3, False), k=sv(1e2, True, 'kh'), p=sv(1e2, True, 'p12'),
             kn=sv(1e2, False, 'kh'), pn=sv(1e2, False, 'p12'))
    assert q['p'] > -1e-5 and q['k'] > 0; res5[kap] = q
    print(f"Dirac 5{NAME[kap]} {E*EV:.4f} eV; KH p states up to 100 eV above 5p: {int(np.sum(ek <= El+100/EV))}")
    print(f"  err (eV) 5p state alone {q['one']:.4f}")
    print("  err (eV) with core, cut 1e2,1e3,1e4,1e5 eV: "+" ".join(f"{e:.4f}" for e in wc))
    print("  err (eV) no core,   cut 1e2,1e3,1e4,1e5 eV: "+" ".join(f"{e:.4f}" for e in nc))
    print(f"  err (eV) cut 1e2 eV, with core: +KH LO {q['k']:.4f}, +p1/2 LO {q['p']:.5f}")
    print(f"  err (eV) cut 1e2 eV, no core:   +KH LO {q['kn']:.4f}, +p1/2 LO {q['pn']:.5f}")
a, b = res5[1], res5[-2]
assert a['wc'][0] > 2*b['wc'][0] and a['p'] < a['k']/5 and a['k'] > 0.3*a['wc'][0]
assert abs(a['pn']) < 0.5*abs(a['nc'][0]) and b['p'] < 0.5*b['wc'][0]
spl = (b['E']-a['E'])*EV
print(f"5p splitting: Dirac {spl:.4f} eV = {spl/EV:.5f} hartree")
print(f"  cut 1e2 eV with core {spl+b['wc'][0]-a['wc'][0]:.4f} eV, +p1/2 LO {spl+b['p']-a['p']:.4f} eV")
print(f"  cut 1e2 eV no core   {spl+b['nc'][0]-a['nc'][0]:.4f} eV, +p1/2 LO {spl+b['pn']-a['pn']:.4f} eV")
print("tests ok")
```

Running it gives:

```
c = 137.035999 a.u.; hartree = 27.211386 eV; bohr = 0.529177 A
hydrogenic 2p, one KH state: Z, err p1/2 (eV), err p3/2 (eV), ratio, splitting deficit, (49/144)(Z alpha)^2
   5 1.7077e-05 4.2468e-06 4.021 0.00045 0.00045
  20 7.0223e-02 1.6636e-02 4.221 0.00730 0.00725
  40 4.6849e+00 9.9299e-01 4.718 0.03015 0.02899
  66 1.0818e+02 1.8611e+01 5.813 0.08897 0.07893
  80 3.8702e+02 5.7514e+01 6.729 0.13912 0.11597
Z=5 p1/2: err/leading = 0.9990; f' numeric/formula at Zr=0.3 bohr = 0.9984
Z=5 p3/2: err/leading = 0.9937; f' numeric/formula at Zr=0.3 bohr = 0.9947
Z=66 gamma p1/2: numeric 0.8770, formula 0.8764
Z=66 gamma KH p: numeric 1.6639, formula 1.6637
Z=66 gamma p3/2: numeric 1.9411, formula 1.9411
Z=66 p1/2 tail exponent 1.748, 2 gamma = 1.753
Z=66 p3/2 tail exponent 3.892, 2 gamma = 3.882
Z=66 p1/2 Ritz-error exponent 1.738
Z=80 p1/2 tail exponent 1.622, 2 gamma = 1.624
Z=80 p3/2 tail exponent 3.835, 2 gamma = 3.826
Z=80 p1/2 Ritz-error exponent 1.616
Z=66: Z alpha = 0.48163; r_c = 9.299e-04 A; bohr/Z = 8.018e-03 A; 2c^4/Z^2 = 4.406e+06 eV
Z=66 Dirac 2p1/2 -16044.66 eV, 2p3/2 -15037.87 eV, splitting 1006.79 eV
Z=66 p1/2: fraction recovered by bound KH states 0.169; half recovered at 1.023e+05 eV above 2p
finite nucleus R = 6.50e-05 A: exponents of P at R/20: 1.998 1.999 2.000
  g'(0) relative to KH: p1/2 12.412, p3/2 0.367; p1/2 one-state err 108.090 eV
Dy3+: box 5.590 A, R_MT 1.30 A, SCF iterations 58
KH 5p level -53.8298 eV
Dirac 5p1/2 -57.5962 eV; KH p states up to 100 eV above 5p: 10
  err (eV) 5p state alone 0.6252
  err (eV) with core, cut 1e2,1e3,1e4,1e5 eV: 1.0405 0.8349 0.5490 0.3143
  err (eV) no core,   cut 1e2,1e3,1e4,1e5 eV: 0.4715 0.1673 -0.2726 -0.6478
  err (eV) cut 1e2 eV, with core: +KH LO 1.0404, +p1/2 LO 0.00173
  err (eV) cut 1e2 eV, no core:   +KH LO 0.4713, +p1/2 LO 0.00110
Dirac 5p3/2 -52.3646 eV; KH p states up to 100 eV above 5p: 10
  err (eV) 5p state alone 0.1054
  err (eV) with core, cut 1e2,1e3,1e4,1e5 eV: 0.2305 0.1583 0.0822 0.0350
  err (eV) no core,   cut 1e2,1e3,1e4,1e5 eV: 0.0663 0.0072 -0.0558 -0.0951
  err (eV) cut 1e2 eV, with core: +KH LO 0.2305, +p1/2 LO 0.00972
  err (eV) cut 1e2 eV, no core:   +KH LO 0.0663, +p1/2 LO 0.00393
5p splitting: Dirac 5.2316 eV = 0.19226 hartree
  cut 1e2 eV with core 4.4216 eV, +p1/2 LO 5.2396 eV
  cut 1e2 eV no core   4.8264 eV, +p1/2 LO 5.2345 eV
tests ok
```
